# Spin relaxation in quantum dots by spin-orbit admixture and phonon emission: test program

```python
"""
Spin relaxation of one electron in a harmonic dot by spin-orbit admixture and
emission of one acoustic phonon.  Result under test (zero temperature, long waves):

  Gamma = Delta^5 |h|^2 / (2 pi rho hbar^2 [(hbar w0)^2 - Delta^2]^2)
          * sum over branches of < |A|^2 qx^2 > / s^5

Delta: Zeeman splitting; hbar w0: orbital spacing; rho: mass density; s: sound speed;
h: spin-flip vector of the spin-orbit term, with |h|^2 = a^2 + b^2 + 2 a b sin(2 phi);
a, b: Rashba and Dresselhaus velocities; phi: angle of the in-plane field to x;
A: phonon coupling per unit displacement; <>: average over phonon directions;
qx: x component of the unit vector along the phonon wave vector (q: wave number).
A is independent of q for piezoelectric coupling (B^5) and proportional to q for
deformation coupling (B^7).  Dimensionless dot calculations use hbar = m = w0 = 1.
"""
import itertools
import numpy as np
from scipy.linalg import expm
from scipy import constants as const

hbar, e, kB = const.hbar, const.e, const.k
muB = const.physical_constants["Bohr magneton"][0]
meV = 1e-3 * e
SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])


# ---------- exact diagonalization of the dot ----------
def operators(N):
    a = np.diag(np.sqrt(np.arange(1, N)), 1)
    x1 = (a + a.T) / np.sqrt(2)
    p1 = 1j * (a.T - a) / np.sqrt(2)
    one = np.eye(N)
    h1 = np.diag(np.arange(N) + 0.5)
    return (np.kron(x1, one), np.kron(one, x1), np.kron(p1, one),
            np.kron(one, p1), np.kron(h1, one) + np.kron(one, h1), x1)


def orbital_hamiltonian(N, anharmonic):
    x, y, _, _, h0, _ = operators(N)
    return h0 + anharmonic * (x @ x @ y + x @ x @ x @ x + y @ y @ y @ y)


def doublet(delta, a, b, phi, N=8, anharmonic=0.0):
    """Lower and upper state of the ground doublet."""
    _, _, px, py, _, _ = operators(N)
    H = np.kron(orbital_hamiltonian(N, anharmonic), np.eye(2)).astype(complex)
    H += np.kron(np.eye(N * N), delta / 2 * (np.cos(phi) * SX + np.sin(phi) * SY))
    H += a * (np.kron(px, SY) - np.kron(py, SX))
    H += b * (np.kron(py, SY) - np.kron(px, SX))
    vectors = np.linalg.eigh(H)[1]
    return vectors[:, 0], vectors[:, 1]


def plane_wave(qx, qy, N):
    x1 = operators(N)[5]
    return np.kron(expm(1j * qx * x1), expm(1j * qy * x1))


def spin_flip_vector(a, b, phi):
    return np.array([-a * np.cos(phi) - b * np.sin(phi),
                     -a * np.sin(phi) - b * np.cos(phi)])


def numerical_dipole(delta, a, b, phi, one_path=False, N=8):
    """<lower|r|upper>; one_path keeps admixture in the upper state only."""
    x, y = operators(N)[:2]
    low, up = doublet(delta, a, b, phi, N)
    if one_path:
        orbital = np.zeros(N * N)
        orbital[0] = 1
        low = np.kron(orbital, np.array([1, -np.exp(1j * phi)]) / np.sqrt(2))
    return np.array([low.conj() @ np.kron(r, np.eye(2)) @ up for r in (x, y)])


# Matrix element of a plane wave in the harmonic dot
for delta, phi in ((0.05, 0.3), (0.4, 1.1), (0.4, -0.6)):
    a, b, q = 0.004, 0.009, np.array([0.5, -0.3])
    low, up = doublet(delta, a, b, phi, 12)
    exact = abs(low.conj() @ np.kron(plane_wave(*q, 12), np.eye(2)) @ up)
    formula = abs(delta * q @ spin_flip_vector(a, b, phi) / (1 - delta**2)
                  * np.exp(-q @ q / 4))
    assert abs(exact / formula - 1) < 3e-3

# General sum over orbital states, tested in an anharmonic dot
N, delta, phi, a, b = 14, 0.2, 0.4, 0.004, 0.009
q = (0.5, 0.3)
energies, states = np.linalg.eigh(orbital_hamiltonian(N, 0.05))
wave = plane_wave(*q, N)
ground, gaps = states[:, 0], energies - energies[0]
U0n = ground @ wave @ states
x, y = operators(N)[:2]
hvec = spin_flip_vector(a, b, phi)
rn0 = states.T @ (hvec[0] * x + hvec[1] * y) @ ground
formula = abs(2 * delta * np.sum((gaps * U0n * rn0 / (gaps**2 - delta**2))[1:]))
low, up = doublet(delta, a, b, phi, N, 0.05)
exact = abs(low.conj() @ np.kron(wave, np.eye(2)) @ up)
assert abs(exact / formula - 1) < 5e-3

# Zero field, strong spin-orbit coupling: to first order, a time-even potential
# neither splits nor flips the pair (higher orders allow a geometric spin rotation)
pair = np.array(doublet(0.0, 0.2, 0.35, 0.0, 12, 0.05)).T


def traceless_size(operator):
    block = pair.conj().T @ np.kron(operator, np.eye(2)) @ pair
    return np.linalg.norm(block - np.trace(block) / 2 * np.eye(2))


kramers_even = traceless_size(plane_wave(0.5, 0.3, 12))
kramers_odd = traceless_size(operators(12)[2])
assert kramers_even < 1e-9 and kramers_odd > 0.05

# One admixture path alone survives at small field; equal a and b give a dark angle
one = np.linalg.norm(numerical_dipole(0.01, 0.004, 0.009, 0.3, True))
assert abs(one / (np.linalg.norm(spin_flip_vector(0.004, 0.009, 0.3))
                  / (2 * (1 - 0.01))) - 1) < 3e-3
assert np.linalg.norm(numerical_dipole(0.2, 0.01, 0.01, -np.pi / 4)) < 1e-9

# ---------- crystal symmetry of the piezoelectric tensor ----------
rng = np.random.default_rng(1)
trial = rng.normal(size=(3, 3, 3))
trial = trial + trial.transpose(0, 2, 1)
zincblende, diamond = [], []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        R = np.zeros((3, 3))
        R[range(3), perm] = signs
        rotated = np.einsum("ai,bj,ck,ijk->abc", R, R, R, trial)
        diamond.append(rotated)
        if np.prod(signs) == 1:
            zincblende.append(rotated)
SHEAR = np.zeros((3, 3, 3))
for perm in itertools.permutations(range(3)):
    SHEAR[perm] = 1
average = np.mean(zincblende, axis=0)
assert abs(average[0, 1, 2]) > 1e-3
assert np.allclose(average, average[0, 1, 2] * SHEAR, atol=1e-12)
assert np.allclose(np.mean(diamond, axis=0), 0, atol=1e-12)

# ---------- model parameters (SI units) ----------
GaAs = dict(name="GaAs", m=0.067 * const.m_e, g=0.4, w=1 * meV, a=500., b=1000.,
            rho=5300., sl=5000., st=3000., h14=1.4e9, Xd=7 * e, Xu=0., lz=5e-9)
Si = dict(name="Si", m=0.19 * const.m_e, g=2.0, w=2 * meV, a=20., b=50.,
          rho=2330., sl=9000., st=5000., h14=0., Xd=5 * e, Xu=9 * e, lz=5e-9)


def splitting(M, B):
    return M["g"] * muB * B


def dot_length(M):
    return hbar / np.sqrt(M["m"] * M["w"])


def prefactor(M, B, phi):
    D = splitting(M, B)
    h2 = M["a"]**2 + M["b"]**2 + 2 * M["a"] * M["b"] * np.sin(2 * phi)
    return D**5 * h2 / (2 * np.pi * M["rho"] * hbar**2 * (M["w"]**2 - D**2)**2)


def piezo_rate(M, B, phi=0.0):
    return prefactor(M, B, phi) * (e * M["h14"])**2 * (
        4 / 35 / M["sl"]**5 + 16 / 105 / M["st"]**5)


def deformation_rate(M, B, phi=0.0):
    Xd, Xu = M["Xd"], M["Xu"]
    return prefactor(M, B, phi) * (splitting(M, B) / hbar)**2 * (
        (Xd**2 / 3 + 2 * Xd * Xu / 15 + Xu**2 / 35) / M["sl"]**7
        + 4 * Xu**2 / 105 / M["st"]**7)


def law(M, B, phi=0.0):
    return piezo_rate(M, B, phi) + deformation_rate(M, B, phi)


def finite_size_rate(M, B, phi=0.0):
    """Angular quadrature including the extent of the electron cloud.

    The orbital effect of the in-plane field is neglected; for the silicon dot
    at 8 T it would change the rate and the local exponent strongly.
    """
    z, wz = np.polynomial.legendre.leggauss(60)
    az = np.arange(48) * 2 * np.pi / 48
    z, az = np.meshgrid(z, az, indexing="ij")
    weight = wz[:, None] * 2 * np.pi / 48
    rad = np.sqrt(1 - z**2)
    x, y = rad * np.cos(az), rad * np.sin(az)
    D, h = splitting(M, B), spin_flip_vector(M["a"], M["b"], phi)
    xyz2 = (x * y * z)**2
    mixed = (x * y)**2 + (y * z)**2 + (z * x)**2
    total = 0.0
    for branch in ("sl", "st"):
        s = M[branch]
        q = D / (hbar * s)
        if branch == "sl":
            A2 = 36 * (e * M["h14"])**2 * xyz2 + q**2 * (M["Xd"] + M["Xu"] * z**2)**2
        else:
            A2 = (4 * (e * M["h14"])**2 * (mixed - 9 * xyz2)
                  + (q * M["Xu"] * z * rad)**2)
        cloud = np.exp(-(q * rad * dot_length(M))**2 / 2 - (q * z * M["lz"])**2 / 2)
        total += np.sum(weight * A2 * cloud * (x * h[0] + y * h[1])**2) / s**5
    return D**5 * total / (8 * np.pi**2 * M["rho"] * hbar**2 * (M["w"]**2 - D**2)**2)


# ---------- golden rule as an explicit sum over phonon modes in a box ----------
axis = np.arange(-45, 46)
lattice = np.array(np.meshgrid(axis, axis, axis, indexing="ij")).reshape(3, -1).T
radius = np.sqrt(np.sum(lattice**2, axis=1))
SHELL, RELWIDTH = 40, 0.02
keep = abs(radius - SHELL) < 5 * RELWIDTH * SHELL
lattice, radius = lattice[keep], radius[keep]
direction = lattice / radius[:, None]
theta = np.arccos(np.clip(direction[:, 2], -1, 1))
azimuth = np.arctan2(direction[:, 1], direction[:, 0])
polar1 = np.array([np.cos(theta) * np.cos(azimuth),
                   np.cos(theta) * np.sin(azimuth), -np.sin(theta)]).T
polar2 = np.array([-np.sin(azimuth), np.cos(azimuth), 0 * azimuth]).T
BRANCHES = (("sl", direction), ("st", polar1), ("st", polar2))
PIEZO = [np.einsum("ni,nj,nk,ijk->n", direction, direction, pol, SHEAR, optimize=True)
         for _, pol in BRANCHES]


def si_dipole(M, B, phi=0.0, one_path=False):
    speed = np.sqrt(M["w"] / M["m"])
    return dot_length(M) * numerical_dipole(
        splitting(M, B) / M["w"], M["a"] / speed, M["b"] / speed, phi, one_path)


def box_rate(M, B, phi=0.0, one_path=False, finite=False):
    D, dip, total = splitting(M, B), si_dipole(M, B, phi, one_path), 0.0
    strain_tensor = np.diag([M["Xd"], M["Xd"], M["Xd"] + M["Xu"]])
    for (branch, pol), piezo in zip(BRANCHES, PIEZO):
        s = M[branch]
        dq = D / (hbar * s) / SHELL
        q, volume = radius * dq, (2 * np.pi / dq)**3
        deform = q * np.sum((direction @ strain_tensor) * pol, axis=1)
        A2 = (e * M["h14"] * piezo)**2 + deform**2
        flip2 = abs(lattice[:, :2] * dq @ dip)**2
        if finite:
            flip2 = flip2 * np.exp(
                -np.sum((lattice[:, :2] * dq)**2, axis=1) * dot_length(M)**2 / 2
                - (lattice[:, 2] * dq * M["lz"])**2 / 2)
        width = RELWIDTH * D
        delta_fn = (np.exp(-((D - hbar * s * q) / width)**2 / 2)
                    / (width * np.sqrt(2 * np.pi)))
        total += np.sum(hbar / (2 * M["rho"] * volume * s * q) * A2 * flip2 * delta_fn)
    return 2 * np.pi / hbar * total


# The finite energy width of the box sum shifts rates by up to about half a percent
for M in (GaAs, Si):
    assert abs(box_rate(M, 1.0) / law(M, 1.0) - 1) < 0.01
    assert abs(box_rate(M, 1.0, finite=True) / finite_size_rate(M, 1.0) - 1) < 0.01
    assert abs(box_rate(M, 1.0, 0.6) / law(M, 1.0, 0.6) - 1) < 0.01


def box_exponent(M, one_path=False):
    return np.log2(box_rate(M, 0.2, one_path=one_path)
                   / box_rate(M, 0.1, one_path=one_path))


no_piezo = dict(GaAs, h14=0.0)
exponents = [box_exponent(GaAs), box_exponent(Si), box_exponent(no_piezo),
             box_exponent(GaAs, True), box_exponent(Si, True)]
assert np.allclose(exponents, [5, 7, 7, 3, 5], atol=0.03)

# Thermal factor from the decay eigenvalue of the two-level rate equations
T = 0.1
thermal = {}
for M in (GaAs, Si):
    ratio = splitting(M, 1.0) / (kB * T)
    n = 1 / np.expm1(ratio)
    decay = -np.min(np.linalg.eigvals(np.array([[-(n + 1), n], [n + 1, -n]])).real)
    thermal[M["name"]] = 1 / np.tanh(ratio / 2)
    assert abs(decay / thermal[M["name"]] - 1) < 1e-10


def local_exponent(M, B):
    return (np.log(finite_size_rate(M, B * 1.01) / finite_size_rate(M, B / 1.01))
            / (2 * np.log(1.01)))


# ---------- output ----------
print(f"Zero-field first-order flip of time-even wave (dimensionless): {kramers_even:.1e}")
print(f"Zero-field flip of momentum, time-odd (dimensionless): {kramers_odd:.3f}")
for M in (GaAs, Si):
    print(f"{M['name']}: m/m_e={M['m']/const.m_e:.3f}, |g|={M['g']:.1f}, "
          f"hbar*w0={M['w']/meV:.1f} meV, layer length={M['lz']*1e9:.0f} nm")
    print(f"  Rashba a={M['a']:.0f} m/s, Dresselhaus b={M['b']:.0f} m/s, "
          f"density={M['rho']:.0f} kg/m^3")
    print(f"  s_l={M['sl']:.0f} m/s, s_t={M['st']:.0f} m/s, h14={M['h14']:.2e} V/m, "
          f"Xi_d={M['Xd']/e:.1f} eV, Xi_u={M['Xu']/e:.1f} eV")
    D = splitting(M, 1.0)
    print(f"  dot length={dot_length(M)*1e9:.2f} nm; at 1 T: Delta={D/meV:.5f} meV, "
          f"q_l={D/hbar/M['sl']*1e-9:.5f}, q_t={D/hbar/M['st']*1e-9:.5f} 1/nm")
    d1 = np.linalg.norm(si_dipole(M, 1.0, one_path=True))
    d2 = np.linalg.norm(si_dipole(M, 1.0))
    print(f"  dipole at 1 T: one path={d1*1e9:.3e} nm, net={d2*1e9:.3e} nm, "
          f"net/one={d2/d1:.4f}")
    print(f"  law at 1 T: piezo={piezo_rate(M,1.0):.4e} 1/s, "
          f"deformation={deformation_rate(M,1.0):.4e} 1/s")
    print(f"  finite-size T1 at 1 T, zero temperature={1/finite_size_rate(M,1.0):.4e} s")
    print(f"  thermal factor at 1 T and {T:.1f} K={thermal[M['name']]:.4f}")
    print("  B (T) | law (1/s) | finite-size rate (1/s) | local exponent")
    for B in (0.25, 0.5, 1.0, 2.0, 4.0, 8.0):
        print(f"  {B:5.2f} | {law(M,B):.4e} | {finite_size_rate(M,B):.4e} | "
              f"{local_exponent(M,B):.3f}")
print("Exponents from mode sums, 0.1 to 0.2 T:")
print(f"  GaAs {exponents[0]:.3f}, Si {exponents[1]:.3f}, "
      f"GaAs without piezo {exponents[2]:.3f}")
print(f"  one path only: GaAs {exponents[3]:.3f}, Si {exponents[4]:.3f}")
for B in (1.0, 8.0):
    share = finite_size_rate(no_piezo, B) / finite_size_rate(GaAs, B)
    print(f"GaAs deformation share of finite-size rate at {B:.0f} T: {100*share:.3f} %")
print("GaAs law at 1 T for field angle -45, 0, 45 deg (1/s): "
      + ", ".join(f"{law(GaAs, 1.0, p):.3f}" for p in (-np.pi/4, 0, np.pi/4)))
print("ALL CHECKS PASSED")
```

Output:

```
Zero-field first-order flip of time-even wave (dimensionless): 1.7e-15
Zero-field flip of momentum, time-odd (dimensionless): 0.555
GaAs: m/m_e=0.067, |g|=0.4, hbar*w0=1.0 meV, layer length=5 nm
  Rashba a=500 m/s, Dresselhaus b=1000 m/s, density=5300 kg/m^3
  s_l=5000 m/s, s_t=3000 m/s, h14=1.40e+09 V/m, Xi_d=7.0 eV, Xi_u=0.0 eV
  dot length=33.72 nm; at 1 T: Delta=0.02315 meV, q_l=0.00704, q_t=0.01173 1/nm
  dipole at 1 T: one path=3.765e-01 nm, net=1.703e-02 nm, net/one=0.0452
  law at 1 T: piezo=1.2028e+02 1/s, deformation=2.3921e-02 1/s
  finite-size T1 at 1 T, zero temperature=8.8220e-03 s
  thermal factor at 1 T and 0.1 K=1.1461
  B (T) | law (1/s) | finite-size rate (1/s) | local exponent
   0.25 | 1.1734e-01 | 1.1690e-01 | 4.993
   0.50 | 3.7558e+00 | 3.7002e+00 | 4.971
   1.00 | 1.2030e+02 | 1.1335e+02 | 4.884
   2.00 | 3.8643e+03 | 3.0532e+03 | 4.545
   4.00 | 1.2557e+05 | 5.0993e+04 | 3.355
   8.00 | 4.2755e+06 | 2.4350e+05 | 1.280
Si: m/m_e=0.190, |g|=2.0, hbar*w0=2.0 meV, layer length=5 nm
  Rashba a=20 m/s, Dresselhaus b=50 m/s, density=2330 kg/m^3
  s_l=9000 m/s, s_t=5000 m/s, h14=0.00e+00 V/m, Xi_d=5.0 eV, Xi_u=9.0 eV
  dot length=14.16 nm; at 1 T: Delta=0.11577 meV, q_l=0.01954, q_t=0.03518 1/nm
  dipole at 1 T: one path=9.406e-03 nm, net=1.029e-03 nm, net/one=0.1094
  law at 1 T: piezo=0.0000e+00 1/s, deformation=1.2743e-01 1/s
  finite-size T1 at 1 T, zero temperature=8.5233e+00 s
  thermal factor at 1 T and 0.1 K=1.0000
  B (T) | law (1/s) | finite-size rate (1/s) | local exponent
   0.25 | 7.7287e-06 | 7.6887e-06 | 6.990
   0.50 | 9.9052e-04 | 9.7021e-04 | 6.962
   1.00 | 1.2743e-01 | 1.1733e-01 | 6.849
   2.00 | 1.6645e+01 | 1.2015e+01 | 6.415
   4.00 | 2.3154e+03 | 6.7891e+02 | 4.988
   8.00 | 4.3014e+05 | 1.1414e+04 | 3.732
Exponents from mode sums, 0.1 to 0.2 T:
  GaAs 5.000, Si 7.000, GaAs without piezo 7.000
  one path only: GaAs 3.007, Si 5.017
GaAs deformation share of finite-size rate at 1 T: 0.021 %
GaAs deformation share of finite-size rate at 8 T: 5.627 %
GaAs law at 1 T for field angle -45, 0, 45 deg (1/s): 24.060, 120.301, 216.541
ALL CHECKS PASSED
```
